# Steady Pulses of a Haus Laser with a Fast Saturable Absorber: verification in Python

```python
"""Steady pulse of the Haus equation with a fast saturable absorber:
   T_R da/dT = (g - l) a + D a'' + gamma |a|^2 a.
Result under test: a = A sech(t/tau), s = l - g = D/tau^2,
   gamma A^2 = 2 D/tau^2, energy W = 2 A^2 tau, tau = 4 D/(gamma W).
g, l: amplitude gain and loss per round trip; D: filter curvature;
gamma: absorber action per watt; T_R: round-trip time.
Gain saturation: g = g0/(1 + W/W_L). kappa = T_R/(gain lifetime), r = W/W_L.
"""
import numpy as np
from scipy.constants import c, h, pi
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def make_grid(window, n):
    t = (np.arange(n) - n // 2) * window / n
    return t, 2 * pi * np.fft.fftfreq(n, window / n)


def second_derivative(a, w):
    return np.fft.ifft(-w**2 * np.fft.fft(a))


def find_pulse(s, D, gamma, n=256):
    """Localized steady state by fixed-point iteration from a chirped Gaussian."""
    scale = np.sqrt(D / s)
    t, w = make_grid(40 * scale, n)
    a = np.exp(-(1 + 0.4j) * (t / (2 * scale))**2)
    linear = s + D * w**2
    for _ in range(150):
        spec = np.fft.fft(a)
        cubic = np.fft.fft(gamma * abs(a)**2 * a)
        ratio = np.sum(linear * abs(spec)**2) / np.sum(np.conj(spec) * cubic).real
        a = np.fft.ifft(ratio**1.5 * cubic / linear)
    return t, w, a


def closure_roots(g0, l, W_L, D, gamma):
    def excess(W):
        return g0 / (1 + W / W_L) + (gamma * W)**2 / (16 * D) - l
    W_max = 4 * np.sqrt(D * l) / gamma
    low = minimize_scalar(lambda y: excess(y * W_max), bounds=(0, 1),
                          method="bounded", options={"xatol": 1e-10}).x * W_max
    assert excess(low) < 0
    return (brentq(excess, 0, low, xtol=1e-14 * W_max),
            brentq(excess, low, W_max, xtol=1e-14 * W_max))


def gain_pulse_modes(s, kappa, g, r):
    """Eigenvalues per round trip of pulse plus gain; the time-shift mode is removed."""
    n, window = 160, 40.0
    x, w = make_grid(window, n)
    d2 = np.fft.ifft(-w[:, None]**2 * np.fft.fft(np.eye(n), axis=0), axis=0).real
    sech = 1 / np.cosh(x)
    m = np.zeros((n + 1, n + 1))
    m[:n, :n] = s * (d2 - np.eye(n) + np.diag(6 * sech**2))
    m[:n, n] = sech
    m[n, :n] = -kappa * g * r * sech * window / n
    m[n, n] = -kappa * (1 + r)
    ev = np.linalg.eigvals(m)
    return np.delete(ev, np.argmin(abs(ev)))


# Pulse shape, found without assuming a sech
s1, D1, gam1 = 1.3, 0.7, 2.1
t1, w1, a1 = find_pulse(s1, D1, gam1)
tau1 = np.sqrt(D1 / s1)
A1 = np.sqrt(2 * D1 / gam1) / tau1
shape_error = np.max(abs(abs(a1) - A1 / np.cosh(t1 / tau1))) / A1
assert shape_error < 1e-6
real1 = a1 * np.exp(-1j * np.angle(a1[len(a1) // 2]))
assert np.max(abs(real1.imag)) < 1e-6 * A1
real1 = real1.real
slope1 = np.fft.ifft(1j * w1 * np.fft.fft(real1)).real
first_integral = D1 * slope1**2 - s1 * real1**2 + gam1 * real1**4 / 2
assert np.max(abs(first_integral)) < 1e-6 * s1 * A1**2
W1 = np.sum(real1**2) * (t1[1] - t1[0])
assert abs(4 * D1 / (gam1 * W1) / tau1 - 1) < 1e-6

# Decrease of the functional along the flow at fixed gain (T_R = 1)
tf, wf = make_grid(40.0, 512)
trial = np.exp(-tf**2 / 5 + 0.7j * tf) + 0.4j * np.exp(-(tf - 2)**2 / 3)


def functional(a):
    da = np.fft.ifft(1j * wf * np.fft.fft(a))
    dens = D1 * abs(da)**2 + s1 * abs(a)**2 - gam1 * abs(a)**4 / 2
    return np.sum(dens) * (tf[1] - tf[0])


flow = -s1 * trial + D1 * second_derivative(trial, wf) + gam1 * abs(trial)**2 * trial
eps = 1e-5
rate = (functional(trial + eps * flow) - functional(trial - eps * flow)) / (2 * eps)
expected_rate = -2 * np.sum(abs(flow)**2) * (tf[1] - tf[0])
assert abs(rate / expected_rate - 1) < 1e-6

# Spectrum of perturbations at frozen gain, about the numerically found pulse
n1 = len(t1)
d2 = np.fft.ifft(-w1[:, None]**2 * np.fft.fft(np.eye(n1), axis=0), axis=0).real
d2 = (d2 + d2.T) / 2
base = D1 * d2 - s1 * np.eye(n1)
ev_amp, vec_amp = np.linalg.eigh(base + np.diag(3 * gam1 * real1**2))
ev_phase = np.linalg.eigvalsh(base + np.diag(gam1 * real1**2))
assert abs(ev_amp[-1] / s1 - 3) < 1e-5 and abs(ev_amp[-2]) < 1e-5 * s1
assert ev_amp[-3] < -0.99 * s1
assert abs(ev_phase[-1]) < 1e-5 * s1 and ev_phase[-2] < -0.99 * s1
mode = 1 / np.cosh(t1 / tau1)**2
assert abs(abs(vec_amp[:, -1] @ mode) / np.linalg.norm(mode) - 1) < 1e-6

# Evolution with saturable gain, compared with the energy closure
g0_t, l_t, WL_t = 1.5, 1.0, 1.5
W_pred, _ = closure_roots(g0_t, l_t, WL_t, 1.0, 1.0)
tp, wp = make_grid(120.0, 256)
dt_p, step = tp[1] - tp[0], 0.05
field = 0.3 * np.exp(-(1 + 0.3j) * tp**2 / 50)
half_filter = np.exp(-wp**2 * step / 2)
for _ in range(10000):
    gain = g0_t / (1 + np.sum(abs(field)**2) * dt_p / WL_t)
    factor = half_filter * np.exp((gain - l_t) * step / 2)
    field = np.fft.ifft(factor * np.fft.fft(field))
    field = field / np.sqrt(1 - 2 * step * abs(field)**2)
    field = np.fft.ifft(factor * np.fft.fft(field))
W_run = np.sum(abs(field)**2) * dt_p
tau_pred = 4 / W_pred
sech_pred = np.sqrt(W_pred / (2 * tau_pred)) / np.cosh(tp / tau_pred)
run_error = np.max(abs(abs(field) - sech_pred)) / sech_pred.max()
assert abs(W_run / W_pred - 1) < 1e-3 and run_error < 2e-3

# Slope criterion 2s < g r/(1+r) with fast gain, on both sides of the limit
s_limit = 0.05 * 1.0 / (2 * 2.0)
assert gain_pulse_modes(0.96 * s_limit, 1.0, 0.05, 1.0).real.max() < 0
assert gain_pulse_modes(1.04 * s_limit, 1.0, 0.05, 1.0).real.max() > 0
# Damping of a relaxation oscillation that is fast compared with s
ev = gain_pulse_modes(2e-4, 1e-3, 0.05, 1.0)
pair = ev[np.argmax(ev.imag)]
assert abs(pair.real - (8 * 2e-4 / 3 - 2e-3) / 2) < 0.1 * 2e-4
assert abs(pair.imag / np.sqrt(2 * 1e-3 * 0.05) - 1) < 0.03

# Example: rough typical values for a Cr:YAG ring laser (SI units)
lam, T_R, life = 1500e-9, 1e-9, 4e-6
sigma, w_gain, w_abs = 3e-23, 100e-6, 40e-6
loss, q0, pump_ratio = 0.020, 0.005, 1.05
F_A, t_A, filter_nm = 0.5, 0.5e-12, 30.0
n2, crystal, gdd, gain_nm = 7e-20, 10e-3, 200e-30, 200.0

I_A = F_A / t_A
P_A = pi * w_abs**2 * I_A
gamma = q0 / P_A
# Beam-averaged saturation at 1 W by quadrature over a Gaussian beam
beam = lambda y: 2 / (pi * w_abs**2) * np.exp(-2 * y**2)
mean_sat = quad(lambda y: beam(y)**2 / I_A * 2 * pi * y * w_abs**2, 0, 8)[0]
assert abs(mean_sat * P_A - 1) < 1e-7
omega_f = pi * c * filter_nm * 1e-9 / lam**2
D = 1 / (2 * omega_f**2)
dw = 1e-3 * omega_f
log_H = lambda w: np.log(abs(1 / (1 + 1j * w / omega_f)))
curvature = -(log_H(dw) - 2 * log_H(0.0) + log_H(-dw)) / (2 * dw**2)
assert abs(curvature / D - 1) < 1e-5

P_L = pi * w_gain**2 * h * c / lam / (sigma * life)
W_L, g0 = P_L * T_R, pump_ratio * loss
W, W_upper = closure_roots(g0, loss, W_L, D, gamma)
tau = 4 * D / (gamma * W)
peak = W / (2 * tau)
g = g0 / (1 + W / W_L)
s, r, kappa = loss - g, W / W_L, T_R / life
fwhm = 2 * np.arccosh(np.sqrt(2)) * tau

# Same pulse from the fixed-point solver, in ps and W
te, we, ae = find_pulse(s, D * 1e24, gamma)
dte = te[1] - te[0]
power = abs(ae)**2
assert abs(np.sum(power) * dte * 1e-12 / W - 1) < 1e-5
assert abs(power.max() / peak - 1) < 1e-5
amp = abs(ae)
ft = lambda w: np.sum(amp * np.cos(w * te))
tau_ps = tau * 1e12
w_half = brentq(lambda w: ft(w)**2 - ft(0.0)**2 / 2, 0, 3 / tau_ps)
dnu = w_half / pi * 1e12
tbp = dnu * fwhm
assert abs(tbp / (2 * np.arccosh(np.sqrt(2)) / pi)**2 - 1) < 1e-5

# Stability of the example with its slow gain
ev = gain_pulse_modes(s, kappa, g, r)
osc = ev[np.argmax(ev.imag)]
osc_formula = (8 * s / 3 - kappa * (1 + r)) / 2
assert ev.real.max() < 0
assert gain_pulse_modes(s, kappa / 3, g, r).real.max() > 0
g_up, r_up = g0 / (1 + W_upper / W_L), W_upper / W_L
assert gain_pulse_modes(loss - g_up, 1.0, g_up, r_up).real.max() > 0
assert gain_pulse_modes(s, 1.0, g, r).real.max() < 0

# Neglected Kerr phase and dispersion: chirped pulse A sech^(1+i beta), same energy
kerr = 2 * pi / lam * n2 * crystal / (pi * w_gain**2)
Dc, gc = 1 + 0.5j * gdd / D, 1 - 1j * kerr / gamma
balance = lambda b: Dc * (1 + 1j * b) * (2 + 1j * b) / gc
beta = brentq(lambda b: balance(b).imag, -1, 1)
tau_chirp = 2 * balance(beta).real * D / (gamma * W)
xg, wg = make_grid(40.0, 512)
ac = (1 / np.cosh(xg)).astype(complex)**(1 + 1j * beta)
rhs = Dc * second_derivative(ac, wg) + gc * balance(beta).real * abs(ac)**2 * ac
core = abs(xg) < 3
quotient = rhs[core] / ac[core]
assert np.max(abs(quotient - quotient.mean())) < 1e-6

# Other neglected effects
spec_p = abs(np.fft.fft(power))**2
recovery_cut = 1 - np.sum(spec_p / (1 + (we * t_A * 1e12)**2)) / np.sum(spec_p)
spec_a = abs(np.fft.fft(ae))**2
w_rms = np.sqrt(np.sum(we**2 * spec_a) / np.sum(spec_a)) * 1e12
cubic_ratio = (w_rms / omega_f)**3 / 3 / ((w_rms / omega_f)**2 / 2)
omega_g = pi * c * gain_nm * 1e-9 / lam**2
depletion = g * W / (P_L * life)

print(f"Test pulse, largest deviation from sech: {shape_error:.1e} of peak")
print(f"Test run energy / closure energy: {W_run / W_pred:.6f}")
print(f"Frozen-gain growth / s (test pulse): {ev_amp[-1] / s1:.5f}")
print(f"Input wavelength: {lam * 1e9:.0f} nm")
print(f"Input round-trip time: {T_R * 1e9:.1f} ns")
print(f"Input gain lifetime: {life * 1e6:.1f} us")
print(f"Input emission cross-section: {sigma * 1e4:.1e} cm2")
print(f"Input beam radius, crystal: {w_gain * 1e6:.0f} um")
print(f"Input beam radius, absorber: {w_abs * 1e6:.0f} um")
print(f"Input total amplitude loss l: {loss:.4f} per round trip")
print(f"Input absorber part q0: {q0:.4f} per round trip")
print(f"Input small-signal gain g0: {g0:.4f} per round trip")
print(f"Input absorber saturation fluence: {F_A * 100:.0f} uJ/cm2")
print(f"Input absorber recovery time: {t_A * 1e12:.2f} ps")
print(f"Input filter full width: {filter_nm:.0f} nm")
print(f"Input Kerr index n2: {n2 * 1e4:.1e} cm2/W")
print(f"Input crystal length: {crystal * 1e3:.0f} mm")
print(f"Input cavity group-delay dispersion: {gdd * 1e30:.0f} fs2")
print(f"Input crystal gain full width: {gain_nm:.0f} nm")
print(f"Absorber saturation power P_A: {P_A:.0f} W")
print(f"Absorber coefficient gamma: {gamma:.3e} 1/W")
print(f"Filter half-width Omega_f: {omega_f * 1e-12:.3f} rad/ps")
print(f"Filter curvature D: {D * 1e24:.4e} ps2")
print(f"Gain saturation power P_L: {P_L:.2f} W")
print(f"Gain saturation energy W_L: {W_L * 1e9:.2f} nJ")
print(f"Pulse energy W (lower root): {W * 1e9:.4f} nJ")
print(f"Upper root energy: {W_upper * 1e9:.2f} nJ")
print(f"Pulse parameter tau: {tau * 1e12:.3f} ps")
print(f"Pulse power FWHM: {fwhm * 1e12:.2f} ps")
print(f"Peak power A^2: {peak:.1f} W")
print(f"Mean intracavity power: {W / T_R:.3f} W")
print(f"Spectral FWHM: {dnu * 1e-9:.2f} GHz = {dnu * lam**2 / c * 1e9:.4f} nm")
print(f"Time-bandwidth product: {tbp:.4f}")
print(f"Saturated gain g: {g:.6f} per round trip")
print(f"Net loss outside pulse s: {s:.3e} per round trip")
print(f"Saturation ratio r = W/W_L: {r:.5f}")
print(f"Slope test: 2s = {2 * s:.3e}, g r/(1+r) = {g * r / (1 + r):.3e}")
print(f"Frozen-gain growth 3s: {3 * s:.3e} per round trip")
print(f"Gain damping kappa(1+r): {kappa * (1 + r):.3e} per round trip")
print(f"Q-switching drive 8s/3: {8 * s / 3:.3e} per round trip")
print(f"Oscillation growth, matrix: {osc.real:.3e} per round trip")
print(f"Oscillation growth, formula: {osc_formula:.3e} per round trip")
print(f"Oscillation frequency: {osc.imag / (2 * pi * T_R) * 1e-3:.1f} kHz")
print(f"Oscillation amplitude decay time: {-T_R / osc.real * 1e6:.1f} us")
print(f"Neglected: Kerr phase / absorber action: {kerr / gamma:.4f}")
print(f"Neglected: dispersion / filtering: {gdd / (2 * D):.4f}")
print(f"Neglected: chirp parameter beta from both: {beta:.4f}")
print(f"Neglected: change of tau from both: {100 * (tau_chirp / tau - 1):.2f} %")
print(f"Peak power / absorber saturation power, A^2/P_A: {100 * peak / P_A:.2f} %")
print(f"Neglected: absorber recovery time / tau: {t_A / tau:.4f}")
print(f"Neglected: absorber action lost to recovery: {100 * recovery_cut:.2f} %")
print(f"Neglected: filter cubic phase / curvature: {100 * cubic_ratio:.2f} %")
print(f"Neglected: crystal gain curvature / D: {100 * g / omega_g**2 / D:.3f} %")
print(f"Neglected: gain drop in one pulse / s: {100 * depletion / s:.3f} %")
print(f"Lifetime fall that reaches threshold: {100 * (1 - loss / g0):.2f} %")
print("PASS")
```

It prints:

```
Test pulse, largest deviation from sech: 4.1e-09 of peak
Test run energy / closure energy: 1.000000
Frozen-gain growth / s (test pulse): 3.00000
Input wavelength: 1500 nm
Input round-trip time: 1.0 ns
Input gain lifetime: 4.0 us
Input emission cross-section: 3.0e-19 cm2
Input beam radius, crystal: 100 um
Input beam radius, absorber: 40 um
Input total amplitude loss l: 0.0200 per round trip
Input absorber part q0: 0.0050 per round trip
Input small-signal gain g0: 0.0210 per round trip
Input absorber saturation fluence: 50 uJ/cm2
Input absorber recovery time: 0.50 ps
Input filter full width: 30 nm
Input Kerr index n2: 7.0e-16 cm2/W
Input crystal length: 10 mm
Input cavity group-delay dispersion: 200 fs2
Input crystal gain full width: 200 nm
Absorber saturation power P_A: 5027 W
Absorber coefficient gamma: 9.947e-07 1/W
Filter half-width Omega_f: 12.558 rad/ps
Filter curvature D: 3.1707e-03 ps2
Gain saturation power P_L: 34.67 W
Gain saturation energy W_L: 34.67 nJ
Pulse energy W (lower root): 1.8562 nJ
Upper root energy: 17.67 nJ
Pulse parameter tau: 6.869 ps
Pulse power FWHM: 12.11 ps
Peak power A^2: 135.1 W
Mean intracavity power: 1.856 W
Spectral FWHM: 26.00 GHz = 0.1952 nm
Time-bandwidth product: 0.3148
Saturated gain g: 0.019933 per round trip
Net loss outside pulse s: 6.720e-05 per round trip
Saturation ratio r = W/W_L: 0.05354
Slope test: 2s = 1.344e-04, g r/(1+r) = 1.013e-03
Frozen-gain growth 3s: 2.016e-04 per round trip
Gain damping kappa(1+r): 2.634e-04 per round trip
Q-switching drive 8s/3: 1.792e-04 per round trip
Oscillation growth, matrix: -4.319e-05 per round trip
Oscillation growth, formula: -4.209e-05 per round trip
Oscillation frequency: 110.1 kHz
Oscillation amplitude decay time: 23.2 us
Neglected: Kerr phase / absorber action: 0.0938
Neglected: dispersion / filtering: 0.0315
Neglected: chirp parameter beta from both: -0.0835
Neglected: change of tau from both: 0.05 %
Peak power / absorber saturation power, A^2/P_A: 2.69 %
Neglected: absorber recovery time / tau: 0.0728
Neglected: absorber action lost to recovery: 0.42 %
Neglected: filter cubic phase / curvature: 0.45 %
Neglected: crystal gain curvature / D: 0.090 %
Neglected: gain drop in one pulse / s: 0.397 %
Lifetime fall that reaches threshold: 4.76 %
PASS
```
